**Exchange repulsion of same-spin two-dimensional excitons**

The program tests the first-order coupling g = 8π(1 − 315π²/4096) E_b a² ≈ 6.06 E_b a². Here g/A is the interaction energy of two zero-momentum excitons in area A, E_b is the binding energy, and a is the length in the relative wavefunction exp(−r/a). An explicit fermion calculation on a 3 × 3 momentum torus asserts the pair-shift formula for equal spins and a vanishing mean-energy shift of the product state when both electron and hole spins differ. That zero is not a level shift: the state with swapped partners is degenerate with the product state and coupled to it, so the first-order level shifts are about ±g/A in a large area. Quadrature asserts the exciton equation, both exchange integrals, the positive-definite form of g and the low-density limit of the paired state. For rough parameters of WSe₂ in hBN, the output gives g = 1.15 eV nm² and a first-order shift of 1.15 meV at 10¹¹ cm⁻² if all excitons share the zero-momentum state. Rytova–Keldysh screening lowers the binding energy from 0.54 to 0.16 eV, but g by only 12%. A disc-barrier model of correlation reduces the first-order shift to 15% of its value for a barrier radius of a and to 22% for 3a, and the reduction is weaker for wider barriers, so g should not be read as the true low-energy scattering strength of free excitons.

## Numerical check

```python
"""
Zero-momentum exchange repulsion of two same-spin 2D hydrogenic excitons.
Result under test:  g = 8 pi (1 - 315 pi^2/4096) E_b a^2  (about 6.06 E_b a^2)
g/A : first-order energy rise of two excitons in area A
a   : length in the relative wavefunction exp(-r/a);  E_b : binding energy
phi : exciton wavefunction in momentum space, integral d2k/(2pi)^2 phi^2 = 1
V_q : 2 pi C/(q (eps + r0 q)), C = e^2/(4 pi eps0); r0 = 0 is the 1/r case
J1, J2 : double momentum integrals of V phi^3 phi' and V phi^2 phi'^2
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import (ellipkm1, kv, struve, y0, j0, j1, y1, i0, i1)

pi = np.pi

# ---------- explicit fermions on a 3 x 3 momentum torus ----------
NK = 9


def add(k, q):
    return 3 * ((k // 3 + q // 3) % 3) + (k % 3 + q % 3) % 3


def neg(k):
    return 3 * ((-(k // 3)) % 3) + (-(k % 3)) % 3


def act(config, sign, mode, create):
    """Apply a fermion creator (create=1) or annihilator (create=0)."""
    if ((config >> mode) & 1) == create:
        return 0, 0
    below = bin(config & ((1 << mode) - 1)).count("1")
    return config ^ (1 << mode), sign * (-1) ** below


def add_exciton(state, amplitude, electron, hole):
    out = {}
    for config, value in state.items():
        for k in range(NK):
            c, s = act(config, 1, hole * NK + neg(k), 1)
            if s:
                c, s = act(c, s, electron * NK + k, 1)
            if s:
                out[c] = out.get(c, 0.0) + s * value * amplitude[k]
    return out


def mean_energy(state, band, W):
    """Expectation of the full Hamiltonian; even species are electrons."""
    total = 0.0
    for config, value in state.items():
        occupied = [m for m in range(4 * NK) if (config >> m) & 1]
        total += value**2 * sum(band[(m // NK) % 2][m % NK] for m in occupied)
        for m in occupied:
            for l in occupied:
                if l == m:
                    continue
                charge = (-1) ** (m // NK + l // NK)
                c0, s0 = act(config, 1, m, 0)
                c0, s0 = act(c0, s0, l, 0)
                for q in range(1, NK):
                    new_l = (l // NK) * NK + add(l % NK, neg(q))
                    new_m = (m // NK) * NK + add(m % NK, q)
                    c, s = act(c0, s0, new_l, 1)
                    if s:
                        c, s = act(c, s, new_m, 1)
                    if s:
                        total += (0.5 * W[q] * charge * s * value
                                  * state.get(c, 0.0))
    return total / sum(v**2 for v in state.values())


rng = np.random.default_rng(4)
band = rng.uniform(0.0, 2.0, (2, NK))
W = np.zeros(NK)
for q in range(1, NK):
    W[q] = W[neg(q)] = rng.uniform(0.2, 1.0)
Wmat = np.array([[W[add(k, neg(p))] for p in range(NK)] for k in range(NK)])
pair_band = np.array([band[0][k] + band[1][neg(k)] for k in range(NK)])
levels, vectors = np.linalg.eigh(np.diag(pair_band) - Wmat)
f = vectors[:, 0]
one = add_exciton({0: 1.0}, f, 0, 1)
assert abs(mean_energy(one, band, W) - levels[0]) < 1e-10
shift_same = mean_energy(add_exciton(one, f, 0, 1), band, W) - 2 * levels[0]
shift_other = mean_energy(add_exciton(one, f, 2, 3), band, W) - 2 * levels[0]
shift_formula = (2 * (f**3 @ Wmat @ f - f**2 @ Wmat @ f**2)
                 / (1 - np.sum(f**4)))
assert abs(shift_same - shift_formula) < 1e-10 and shift_same > 1e-3
assert abs(shift_other) < 1e-10

# ---------- hydrogenic integrals, units a = E_b = 1 ----------


def phi_h(k):
    return np.sqrt(8 * pi) / (1 + k * k) ** 1.5


def angle_coulomb(k, p):
    """Integral over the angle of 1/|k-p|."""
    return 4 * ellipkm1(((k - p) / (k + p)) ** 2 + 1e-300) / (k + p)


def potential_on(k, func):
    """Integral d2p/(2pi)^2 V_(k-p) func(p)."""
    def integrand(t):
        p = t / (1 - t)
        return p * angle_coulomb(k, p) * func(p) / (1 - t) ** 2
    split = k / (1 + k)
    low = quad(integrand, 0, split, epsabs=1e-10, limit=200)[0]
    high = quad(integrand, split, 1, epsabs=1e-10, limit=200)[0]
    return (low + high) / (2 * pi)


for k in (0.3, 0.9, 2.5):
    assert abs(potential_on(k, phi_h) / ((1 + k * k) * phi_h(k)) - 1) < 1e-6

x, w = np.polynomial.legendre.leggauss(60)
t_out, w_out = (x + 1) / 2, w / 2
k_out = t_out / (1 - t_out)
measure = w_out / (1 - t_out) ** 2 * k_out / (2 * pi)
J1_num = sum(m * phi_h(k) ** 3 * potential_on(k, phi_h)
             for m, k in zip(measure, k_out))
J2_num = sum(m * phi_h(k) ** 2 * potential_on(k, lambda p: phi_h(p) ** 2)
             for m, k in zip(measure, k_out))
J1_formula = 4 * pi
J2_formula = 315 * pi**3 / 1024
g_formula = 8 * pi * (1 - 315 * pi**2 / 4096)
assert abs(J1_num / J1_formula - 1) < 1e-5
assert abs(J2_num / J2_formula - 1) < 1e-5
assert abs(2 * (J1_num - J2_num) / g_formula - 1) < 1e-4

# transform of phi^2 as a real-space overlap of two displaced exponentials
theta = (np.arange(400) + 0.5) * pi / 400
for s in (0.8, 2.0):
    def ring(r):
        d = np.sqrt(r * r + s * s + 2 * r * s * np.cos(theta))
        return 2 * r * np.exp(-r) * (2 / pi) * np.mean(np.exp(-d)) * pi
    overlap = quad(ring, 0, s)[0] + quad(ring, s, 40)[0]
    assert abs(overlap / (s * s * kv(2, s) / 2) - 1) < 1e-4

# ---------- grid for integrands that vanish at k = p ----------


def double_grid(scale, C, eps, r0):
    """Nodes k, p and weights for integrals of V_(k-p) F(k,p)."""
    nodes = []
    for count in (120, 121):
        y, v = np.polynomial.legendre.leggauss(count)
        t = (y + 1) / 2
        nodes.append((scale * t / (1 - t), scale * v / 2 / (1 - t) ** 2))
    (k, wk), (p, wp) = nodes
    k, p = k[:, None], p[None, :]
    kernel = angle_coulomb(k, p)
    if r0 > 0:
        n_angle = 80
        for th in (np.arange(n_angle) + 0.5) * pi / n_angle:
            q = np.sqrt((k - p) ** 2 + 4 * k * p * np.sin(th / 2) ** 2)
            kernel = kernel - 2 * pi / n_angle * r0 / (eps + r0 * q)
    weight = C / eps * wk[:, None] * wp[None, :] * k * p * kernel
    return k, p, weight / (2 * pi) ** 2


def repulsion(phi, grid):
    k, p, weight = grid
    fk, fp = phi(k), phi(p)
    return np.sum(weight * fk * fp * (fk - fp) ** 2)


grid_h = double_grid(1.0, 1.0, 1.0, 0.0)
g_positive = repulsion(phi_h, grid_h)
assert abs(g_positive / g_formula - 1) < 1e-4


def paired_state_g(n):
    """2/n^2 times the energy density above -E_b n of the paired state."""
    k, p, weight = grid_h
    vk, vp = np.sqrt(n) * phi_h(k), np.sqrt(n) * phi_h(p)
    uu = np.sqrt(1 - vk**2) * np.sqrt(1 - vp**2)
    return 2 / n**2 * np.sum(weight * (vk * vp * (1 - uu) - (vk * vp) ** 2))


assert abs(paired_state_g(1e-5) / g_formula - 1) < 2e-3

# ---------- worked example: rough regime of WSe2 in hBN ----------
m_e, m_h, eps, r0 = 0.4, 0.4, 4.5, 4.5     # masses in m0; r0 in nm
n_cm = 1e11                                # excitons per cm^2
n = n_cm * 1e-14                           # per nm^2
mu, M = m_e * m_h / (m_e + m_h), m_e + m_h
h2_2m0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
C = const.e / (4 * pi * const.epsilon_0) * 1e9              # eV nm
kin = h2_2m0 / mu
a = kin * eps / C
E_b = C / (eps * a)
g = g_formula * E_b * a**2


def ground_state(r0_value):
    """Lowest s state in a basis of exponentials; energy, phi_k, rms radius."""
    beta = 0.15 / a * 1.7 ** np.arange(8)
    B = beta[:, None] + beta[None, :]
    y, v = np.polynomial.legendre.leggauss(200)
    al, wa = (y + 1) * pi / 4, v * pi / 4
    den = eps * np.cos(al) + r0_value * B[..., None] * np.sin(al)
    attraction = 2 * pi * C / B * np.sum(wa * np.cos(al) ** 2 / den, axis=-1)
    S = 2 * pi / B**2
    H = kin * np.outer(beta, beta) * S - attraction
    norm = np.sqrt(np.diag(S))
    scale = np.outer(norm, norm)
    energy, vec = eigh(H / scale, S / scale)
    c = vec[:, 0] / norm
    c = c * np.sign(np.sum(c / beta**2))
    rms = np.sqrt(c @ (12 * pi / B**4) @ c)

    def phi(k):
        return sum(ci * 2 * pi * b / (k * k + b * b) ** 1.5
                   for ci, b in zip(c, beta))
    return energy[0], phi, rms


E_check, phi_check, rms_h = ground_state(0.0)
assert abs(-E_check / E_b - 1) < 1e-4
g_check = repulsion(phi_check, double_grid(1 / a, C, eps, 0.0))
assert abs(g_check / g - 1) < 5e-3
assert abs(rms_h / (a * np.sqrt(1.5)) - 1) < 5e-3

E_rk, phi_rk, rms_rk = ground_state(r0)
g_rk = repulsion(phi_rk, double_grid(1 / a, C, eps, r0))
step = 0.005
r = (np.arange(5000) + 0.5) * step
V_r = -C * pi / (2 * r0) * (struve(0, eps * r / r0) - y0(eps * r / r0))
off = -kin / step**2 * (r[:-1] + step / 2) / np.sqrt(r[:-1] * r[1:])
E_fd = eigh_tridiagonal(2 * kin / step**2 + V_r, off, select="i",
                        select_range=(0, 0))[0][0]
assert abs(E_fd / E_rk - 1) < 2e-3


def cell_factor(strength, R, L):
    """Exact over first-order energy: disc barrier R in a cell of radius L.
    strength = M g/hbar^2; zero slope of the relative wave at L."""
    def mismatch(k):
        inside = np.sqrt(strength / (pi * R * R) - k * k)
        wave = j0(k * R) * y1(k * L) - y0(k * R) * j1(k * L)
        slope = -k * (j1(k * R) * y1(k * L) - y1(k * R) * j1(k * L))
        return slope * i0(inside * R) - wave * inside * i1(inside * R)
    top = np.sqrt(strength / pi) / L
    k = brentq(mismatch, 1e-3 * top, top, xtol=1e-14)
    return k * k * pi * L * L / strength


weak = 0.05
# Estimate with a constant wave inside the barrier. The exact weak-barrier
# constant is 0.5, not 0.75; the tolerance below cannot separate the two.
ladder = 1 / (1 + weak / (2 * pi) * (np.log(30.0) - 0.75))
assert abs(cell_factor(weak, 1.0, 30.0) / ladder - 1) < 5e-3

strength = g * M / (2 * h2_2m0)
L = 1 / np.sqrt(pi * n)
factor_1 = cell_factor(strength, a, L)
factor_3 = cell_factor(strength, 3 * a, L)
density_ratio = paired_state_g(n * a * a) / g_formula
k_B = const.k / const.e


def thermal_ka(T):
    return a * np.sqrt(k_B * T * M / h2_2m0)


print("TORUS TEST (arbitrary energy units)")
print(f"pair shift, same spins, explicit fermions: {shift_same:.8f}")
print(f"pair shift, same spins, formula: {shift_formula:.8f}")
print(f"product-state mean shift, both spins different: {abs(shift_other):.1e}")
print("HYDROGENIC INTEGRALS (units E_b a^2)")
print(f"J1 quadrature: {J1_num:.6f}   closed form: {J1_formula:.6f}")
print(f"J2 quadrature: {J2_num:.6f}   closed form: {J2_formula:.6f}")
print(f"g closed form: {g_formula:.6f}")
print(f"g from positive-definite form: {g_positive:.6f}")
print(f"g from paired state at n a^2 = 1e-5: {paired_state_g(1e-5):.5f}")
print("EXAMPLE INPUTS (rough regime of WSe2 in hBN)")
print(f"electron, hole mass: {m_e}, {m_h} m0; reduced mass: {mu:.2f} m0")
print(f"total mass: {M:.2f} m0")
print(f"dielectric constant: {eps}; screening length r0: {r0} nm")
print(f"exciton density: {n_cm:.1e} cm^-2 = {n:.1e} nm^-2")
print("HYDROGENIC MODEL")
print(f"hbar^2/(2 mu) = E_b a^2: {kin:.4f} eV nm^2")
print(f"a: {a:.4f} nm")
print(f"E_b: {E_b:.4f} eV")
print(f"rms electron-hole distance: {rms_h:.3f} nm")
print(f"g: {g:.4f} eV nm^2 = {g * 1e-14:.3e} eV cm^2")
print(f"first-order shift g n: {g * n * 1e3:.3f} meV")
print("NONLOCAL SCREENING (Rytova-Keldysh)")
print(f"binding energy, exponential basis: {-E_rk:.4f} eV")
print(f"binding energy, radial grid: {-E_fd:.4f} eV")
print(f"rms electron-hole distance: {rms_rk:.3f} nm")
print(f"g: {g_rk:.4f} eV nm^2; ratio to hydrogenic g: {g_rk / g:.3f}")
print(f"first-order shift g n: {g_rk * n * 1e3:.3f} meV")
print("OTHER NEGLECTED EFFECTS (hydrogenic a and g)")
print(f"n a^2: {n * a * a:.2e}")
print(f"largest state occupation 8 pi n a^2: {8 * pi * n * a * a:.4f}")
print(f"paired-state g at this density / low-density g: {density_ratio:.4f}")
print(f"thermal k times a at 10 K: {thermal_ka(10):.3f}")
print(f"thermal k times a at 300 K: {thermal_ka(300):.3f}")
print(f"dimensionless strength M g/hbar^2: {strength:.2f}")
print(f"cell radius: {L:.2f} nm")
print(f"exact/first-order energy, barrier radius a: {factor_1:.3f}")
print(f"exact/first-order energy, barrier radius 3a: {factor_3:.3f}")
print("OK")
```

Printed output:

```
TORUS TEST (arbitrary energy units)
pair shift, same spins, explicit fermions: 0.05151216
pair shift, same spins, formula: 0.05151216
product-state mean shift, both spins different: 5.3e-15
HYDROGENIC INTEGRALS (units E_b a^2)
J1 quadrature: 12.566371   closed form: 12.566371
J2 quadrature: 9.538064   closed form: 9.538064
g closed form: 6.056614
g from positive-definite form: 6.056621
g from paired state at n a^2 = 1e-5: 6.05697
EXAMPLE INPUTS (rough regime of WSe2 in hBN)
electron, hole mass: 0.4, 0.4 m0; reduced mass: 0.20 m0
total mass: 0.80 m0
dielectric constant: 4.5; screening length r0: 4.5 nm
exciton density: 1.0e+11 cm^-2 = 1.0e-03 nm^-2
HYDROGENIC MODEL
hbar^2/(2 mu) = E_b a^2: 0.1905 eV nm^2
a: 0.5953 nm
E_b: 0.5375 eV
rms electron-hole distance: 0.729 nm
g: 1.1538 eV nm^2 = 1.154e-14 eV cm^2
first-order shift g n: 1.154 meV
NONLOCAL SCREENING (Rytova-Keldysh)
binding energy, exponential basis: 0.1614 eV
binding energy, radial grid: 0.1615 eV
rms electron-hole distance: 1.681 nm
g: 1.0205 eV nm^2; ratio to hydrogenic g: 0.885
first-order shift g n: 1.021 meV
OTHER NEGLECTED EFFECTS (hydrogenic a and g)
n a^2: 3.54e-04
largest state occupation 8 pi n a^2: 0.0089
paired-state g at this density / low-density g: 1.0021
thermal k times a at 10 K: 0.080
thermal k times a at 300 K: 0.439
dimensionless strength M g/hbar^2: 12.11
cell radius: 17.84 nm
exact/first-order energy, barrier radius a: 0.151
exact/first-order energy, barrier radius 3a: 0.220
OK
```
